**Flat-to-polar crossover in ultrathin ZnO films**

The program tests the condition N\* = [b + w(N\*)]/Δ for equal energies of flat and polar wurtzite films. Here N is the number of layers, Δ the extra bulk energy per flat layer, b the short-range surface-energy difference and w(N) the cost of polarity. It asserts that explicit sums over charged planes agree with a Fourier bulk energy plus the polarity term, and that the coupling between flat layers decays exponentially. A constrained minimization with carriers allowed at every layer boundary confirms the transferred charge, the threshold and the energy formula for the tested films. A layer-by-layer search and a separate root search confirm the closed-form crossover. For round parameters in the rough regime of ZnO, the simple ratio gives 15.0 layers and the corrected crossover is 14.5 layers, or about 3.8 nm. The output also shows that halving the surface penalty lowers the simple ratio to 7.5 layers, and that an illustrative third structure overtakes the flat film at 8.6 layers.

## Numerical check

```python
"""
RESULT UNDER TEST
Flat (graphitic) and polar (wurtzite) ZnO films of N layers have equal energy at
    N* = [b + w(N*)] / delta,
which is below the simple ratio N0 = S/delta, S = b + w(infinity).
Energies are in eV per surface cell, lengths in nm, charges in e per cell.
  delta : extra bulk energy of one flat layer
  b     : short-range surface-energy difference, polar minus flat, both faces
  w(N)  : cost of polarity, the minimum over the transferred charge s of
          alpha*N*(p-s)^2 + G*s + kappa*s^2/2
  p     : charge that cancels the polarization
  alpha : 2*pi*k*c/(eps*A), with k = e^2/(4 pi eps0)
  G     : separation of the two surface bands; kappa: their filling stiffness
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import nnls, brentq, minimize_scalar

k_coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
k_boltz = const.k / const.e                                # eV/K

# Round parameters in the rough regime of ZnO
a_cell, c_layer, eps = 0.325, 0.26, 8.5
q_plane, buckling = 2.0, 0.26 / 4
G, band_width, bulk_gap = 2.0, 2.4, 3.4
b, delta = 0.5, 0.12
a_flat, h_flat = 0.34, 0.24

area = np.sqrt(3) / 2 * a_cell**2
p = q_plane * buckling / c_layer
alpha = 2 * np.pi * k_coul * c_layer / (eps * area)
kappa_face = band_width / 2
kappa = 2 * kappa_face
g_sat = G + kappa * p
w_inf = G * p + kappa * p**2 / 2
S = b + w_inf


def threshold(al):
    return G / (2 * al * p)


def transfer_formula(n, al):
    return max(0.0, (2 * al * n * p - G) / (2 * al * n + kappa))


def cost_formula(n, al):
    if n <= threshold(al):
        return al * p**2 * n
    return w_inf - g_sat**2 / (2 * (2 * al * n + kappa))


def crossover(S_, delta_, al, g_, kap):
    n0, nu = S_ / delta_, kap / (2 * al)
    return 0.5 * (n0 - nu + np.sqrt((n0 + nu)**2 - g_**2 / (al * delta_)))


# --- Charged planes: explicit slab sum against Fourier bulk energy + polarity
def slab_energy(n, s):
    base = np.arange(n) * c_layer
    half_gap = (c_layer - buckling) / 2
    z = np.concatenate([base, base + buckling,
                        [-half_gap, base[-1] + buckling + half_gap]])
    charge = np.concatenate([np.full(n, q_plane), np.full(n, -q_plane), [-s, s]])
    dist = np.abs(z[:, None] - z[None, :])
    return -np.pi * k_coul / (eps * area) * (charge @ dist @ charge)


m = np.arange(1, 2000001)
kz = 2 * np.pi * m / c_layer
structure = 2 * q_plane**2 * (1 - np.cos(kz * buckling))
e_bulk = 2 * np.pi * k_coul / (eps * area * c_layer) * 2 * np.sum(structure / kz**2)
for n in (1, 4, 15):
    for s in (0.0, 0.2, p):
        expected = n * e_bulk + alpha * n * (p - s)**2
        assert abs(slab_energy(n, s) - expected) < 1e-4   # Fourier truncation

# --- Flat layers: damped real-space ion sum against exponential decay
area_flat = np.sqrt(3) / 2 * a_flat**2
idx = np.arange(-90, 91)
i1, i2 = np.meshgrid(idx, idx)


def damped_sum(shift, z):
    u, v = i1 + shift, i2 + shift
    rho2 = a_flat**2 * (u**2 + v**2 + u * v)
    return np.sum(np.exp(-rho2 / 6.0**2) / np.sqrt(rho2 + z**2))


def layer_coupling_direct(z):
    return k_coul * q_plane**2 * (2 * damped_sum(0.0, z)
                                  - damped_sum(1 / 3, z) - damped_sum(-1 / 3, z))


def layer_coupling_decay(z):
    g1 = 4 * np.pi / (np.sqrt(3) * a_flat)
    return 2 * np.pi * k_coul / area_flat * q_plane**2 * 18 * np.exp(-g1 * z) / g1


coupling_1 = layer_coupling_direct(h_flat)
coupling_2 = layer_coupling_direct(2 * h_flat)
for z, direct in ((h_flat, coupling_1), (2 * h_flat, coupling_2)):
    # 2 percent: finite damping length of the real-space sum
    assert abs(direct / layer_coupling_decay(z) - 1) < 0.02


# --- Polar film with carriers free to occupy every layer boundary
def relaxed_film(n, al):
    """Constrained minimum; returns energy, face electrons, interior carriers."""
    sites = n + 1
    lower = np.tril(np.ones((n, sites)))
    across = np.hstack([lower, -lower])
    edge = np.full(2 * sites, bulk_gap / 2)
    edge[0] = G / 2                 # electrons on the Zn face
    edge[-1] = G / 2                # holes on the O face
    root_k = np.sqrt(kappa_face / 2)
    neutrality = np.concatenate([np.ones(sites), -np.ones(sites)])
    matrix = np.vstack([np.sqrt(al) * across, root_k * np.eye(2 * sites),
                        1e3 * neutrality[None, :]])
    target = np.concatenate([np.full(n, np.sqrt(al) * p),
                             -root_k * edge / kappa_face, [0.0]])
    x, _ = nnls(matrix, target, maxiter=2000)
    energy = (al * np.sum((p - across @ x)**2) + edge @ x
              + kappa_face / 2 * np.sum(x**2))
    return energy, x[0], np.sum(x) - x[0] - x[-1]


alpha_weak = 0.3                    # weak field: threshold at several layers
for al in (alpha, alpha_weak):
    for n in (1, 3, 6, 7, 10, 20):
        energy, face, interior = relaxed_film(n, al)
        assert abs(energy - cost_formula(n, al)) < 1e-5
        assert abs(face - transfer_formula(n, al)) < 1e-4
        assert interior < 1e-5

# --- Crossover: layer-by-layer search and continuous root
n_star = crossover(S, delta, alpha, g_sat, kappa)
n_ratio = S / delta
layers = np.arange(1, 21)
w_num = np.array([relaxed_film(n, alpha)[0] for n in layers])
flat_wins = b + w_num - delta * layers > 0
last_flat = int(layers[flat_wins][-1])
assert np.all(flat_wins[:last_flat]) and not np.any(flat_wins[last_flat:])
assert last_flat == int(np.floor(n_star))
assert np.all(np.diff(w_num, 2) < 1e-5)


def polar_minus_flat(n):
    best = minimize_scalar(
        lambda s: alpha * n * (p - s)**2 + G * s + kappa * s**2 / 2,
        bounds=(0, p), method="bounded", options={"xatol": 1e-10})
    return b + best.fun - delta * n


assert abs(brentq(polar_minus_flat, 5, 30) - n_star) < 1e-5
assert threshold(alpha) < n_star < n_ratio
n_first = n_ratio - g_sat**2 / (4 * alpha * S)
assert abs(n_first - n_star) < 0.05

# Weak field: no flat range for b = 0; crossover below threshold for b = 0.2
w_weak = np.array([relaxed_film(n, alpha_weak)[0] for n in layers])
assert alpha_weak * p**2 < delta and np.all(w_weak - delta * layers < 0)
n_weak = 0.2 / (delta - alpha_weak * p**2)
weak_wins = 0.2 + w_weak - delta * layers > 0
assert n_weak < threshold(alpha_weak)
assert int(np.sum(weak_wins)) == int(np.floor(n_weak))

# --- State of the polar film at the crossover
s_star = transfer_formula(n_star, alpha)
drop = 2 * alpha * n_star * (p - s_star)
field = drop / (n_star * c_layer) * 10                      # MV/cm
assert abs(drop - (G + kappa * s_star)) < 1e-9
assert drop < g_sat < bulk_gap

# --- Size of neglected effects
kappa_in = kappa - 2 * alpha * (1 - buckling / c_layer)
n_inward = crossover(S, delta, alpha, G + kappa_in * p, kappa_in)
eps_el = 4.0
n_eps = crossover(S, delta, alpha * eps / eps_el, g_sat, kappa)
modulus, strain = 200e9, 0.02
e_strain = modulus * strain**2 * area * c_layer * 1e-27 / const.e
n_strain = crossover(S, delta - e_strain, alpha, g_sat, kappa)
temperature, softening = 300.0, 0.7
f_vib = k_boltz * temperature * np.log(softening)
n_vib = crossover(S, delta + f_vib, alpha, g_sat, kappa)
f_smear = -np.pi**2 / 6 * (k_boltz * temperature)**2 * 2 / kappa_face
theta = 2 * np.pi * np.arange(400) / 400
t1, t2 = np.meshgrid(theta, theta)
hop = band_width / 9
levels = np.sort((-2 * hop * (np.cos(t1) + np.cos(t2) + np.cos(t1 - t2))).ravel())
levels -= levels[0]
filled = int(round(p / 2 * levels.size))
fill_lattice = 2 * np.sum(levels[:filled]) / levels.size
fill_uniform = kappa_face * p**2 / 2
fermi_height = levels[filled]
n_low = crossover(S, delta + 0.02, alpha, g_sat, kappa)
n_high = crossover(S, delta - 0.02, alpha, g_sat, kappa)
third_bulk, third_surface = 0.05, 0.6
n_third = third_surface / (delta - third_bulk)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (round, rough ZnO regime; energies per surface cell)")
show("wurtzite in-plane lattice constant", a_cell, "nm")
show("wurtzite layer spacing c", c_layer, "nm")
show("buckling t", buckling, "nm")
show("plane charge q", q_plane, "e", 1)
show("relative permittivity", eps, "", 1)
show("surface-band separation G", G, "eV", 1)
show("width of each surface band", band_width, "eV", 1)
show("bulk gap", bulk_gap, "eV", 1)
show("short-range surface difference b", b, "eV", 2)
show("extra bulk energy per flat layer delta", delta, "eV", 2)
show("flat-film lattice constant", a_flat, "nm", 2)
show("flat-film layer spacing", h_flat, "nm", 2)
print("INTERMEDIATE VALUES")
show("cell area", area, "nm^2", 4)
show("compensating charge p", p, "e per cell", 2)
show("polarization", p * const.e / (area * 1e-14) * 1e6, "uC/cm2", 1)
show("field-energy coefficient alpha", alpha, "eV per e^2")
show("joint filling stiffness kappa", kappa, "eV per e^2", 2)
show("charge-transfer threshold", threshold(alpha), "layers")
show("uncompensated cost per layer", alpha * p**2, "eV")
show("saturated polarity cost", w_inf, "eV")
show("flat layers, nearest coupling (size)", coupling_1, "eV")
show("flat layers, second-neighbour coupling", coupling_2, "eV", 4)
print("RESULTS")
show("saturated penalty S", S, "eV")
show("saturated penalty S", S * const.e / (area * 1e-18), "J/m2", 2)
show("simple ratio S/delta", n_ratio, "layers", 2)
show("first-order crossover", n_first, "layers", 2)
show("crossover N*", n_star, "layers", 2)
show("crossover thickness (wurtzite spacing)", n_star * c_layer, "nm", 2)
print(f"last flat thickness from layer search: {last_flat} layers")
show("penalty at crossover", b + cost_formula(n_star, alpha), "eV")
show("transferred charge at crossover", s_star, "e per cell")
show("potential drop at crossover", drop, "V", 2)
show("residual field at crossover", field, "MV/cm", 1)
print("NEGLECTED EFFECTS (new crossover or energy)")
show("compensating charge on outer planes, S fixed", n_inward, "layers", 2)
show(f"permittivity {eps_el:.0f} (electrons only)", n_eps, "layers", 2)
show(f"strain energy, {strain:.0%} misfit, {modulus/1e9:.0f} GPa", e_strain, "eV/layer", 4)
show("crossover from strain energy alone", n_strain, "layers", 2)
show(f"one mode softened to {softening}, {temperature:.0f} K", f_vib, "eV/layer", 4)
show("crossover with softened mode", n_vib, "layers", 2)
show("thermal smearing of surface bands", f_smear, "eV", 4)
show("filling energy, uniform band", fill_uniform, "eV")
show("filling energy, triangular-lattice band", fill_lattice, "eV")
show("difference in filling energy over delta", (fill_lattice - fill_uniform) / delta, "layers", 2)
show("Fermi height in triangular-lattice band", fermi_height, "eV", 2)
show("interior band edge above face band edge", (bulk_gap - G) / 2, "eV", 2)
show("crossover for delta raised by 0.02 eV", n_low, "layers", 2)
show("crossover for delta lowered by 0.02 eV", n_high, "layers", 2)
show("simple ratio if penalty is halved", S / 2 / delta, "layers", 2)
show("third film: bulk excess over wurtzite", third_bulk, "eV/layer", 2)
show("third film: surface excess over flat", third_surface, "eV", 2)
show("third film overtakes flat film at", n_third, "layers", 2)
print("all assertions hold")
```

Output:

```
INPUTS (round, rough ZnO regime; energies per surface cell)
wurtzite in-plane lattice constant: 0.325 nm
wurtzite layer spacing c: 0.260 nm
buckling t: 0.065 nm
plane charge q: 2.0 e
relative permittivity: 8.5 
surface-band separation G: 2.0 eV
width of each surface band: 2.4 eV
bulk gap: 3.4 eV
short-range surface difference b: 0.50 eV
extra bulk energy per flat layer delta: 0.12 eV
flat-film lattice constant: 0.34 nm
flat-film layer spacing: 0.24 nm
INTERMEDIATE VALUES
cell area: 0.0915 nm^2
compensating charge p: 0.50 e per cell
polarization: 87.6 uC/cm2
field-energy coefficient alpha: 3.025 eV per e^2
joint filling stiffness kappa: 2.40 eV per e^2
charge-transfer threshold: 0.661 layers
uncompensated cost per layer: 0.756 eV
saturated polarity cost: 1.300 eV
flat layers, nearest coupling (size): 1.829 eV
flat layers, second-neighbour coupling: 0.0109 eV
RESULTS
saturated penalty S: 1.800 eV
saturated penalty S: 3.15 J/m2
simple ratio S/delta: 15.00 layers
first-order crossover: 14.53 layers
crossover N*: 14.53 layers
crossover thickness (wurtzite spacing): 3.78 nm
last flat thickness from layer search: 14 layers
penalty at crossover: 1.743 eV
transferred charge at crossover: 0.465 e per cell
potential drop at crossover: 3.11 V
residual field at crossover: 8.2 MV/cm
NEGLECTED EFFECTS (new crossover or energy)
compensating charge on outer planes, S fixed: 14.96 layers
permittivity 4 (electrons only): 14.78 layers
strain energy, 2% misfit, 200 GPa: 0.0119 eV/layer
crossover from strain energy alone: 16.18 layers
one mode softened to 0.7, 300 K: -0.0092 eV/layer
crossover with softened mode: 15.78 layers
thermal smearing of surface bands: -0.0018 eV
filling energy, uniform band: 0.150 eV
filling energy, triangular-lattice band: 0.312 eV
difference in filling energy over delta: 1.35 layers
Fermi height in triangular-lattice band: 1.15 eV
interior band edge above face band edge: 0.70 eV
crossover for delta raised by 0.02 eV: 12.38 layers
crossover for delta lowered by 0.02 eV: 17.53 layers
simple ratio if penalty is halved: 7.50 layers
third film: bulk excess over wurtzite: 0.05 eV/layer
third film: surface excess over flat: 0.60 eV
third film overtakes flat film at: 8.57 layers
all assertions hold
```
